\section*{Question}

A graphite emitter and a doped graphite collector are separated by $N$ layers of h-BN, with $N=3,4,5,6$. The collector is held at $V=$ 3.4 V relative to the emitter. Find the WKB exponent $\ln T$ for an electron at the emitter Fermi level that moves along the layer normal, and decide whether it tunnels directly (through the full thickness) or in the Fowler--Nordheim regime (through a triangular barrier).

\paragraph{Data.} The emitter work function is $W_E=$ 4.7 eV (compiled value, Tran 2019). All other parameters are assumed and define the model:
\begin{itemize}
\item collector work function $W_C=$ 5.0 eV;
\item h-BN electron affinity $\chi=$ 1.7 eV, tunnelling mass $m=$ 0.5 $m_e$, thickness per layer 0.33 nm, relative permittivity $\varepsilon_b=$ 3;
\item in both electrodes, linear screening with length $\lambda=$ 0.4 nm and relative permittivity $\varepsilon_g=$ 6.
\end{itemize}
The barrier holds no charge, the interfaces carry no dipoles, and the image potential is left out. Both electrodes have propagating states at the energy considered.

\paragraph{Conventions.} Here $e>0$, and energies are measured from the emitter Fermi level. The barrier fills $0<x<d$. $F>0$ is the magnitude of the field in it, which drives electrons towards the collector. $V_b=Fd$ is the barrier voltage. The WKB prefactor is set to one.

\section*{Attempt A: WRONG, no credit for the result}

The whole applied voltage is placed across the h-BN:
\begin{equation}
V_b=V,\qquad F=\frac{V}{d}. \tag{A1}
\end{equation}
With $\phi_0=W_E-\chi=$ 3.00 eV, the barrier top is
\begin{equation}
U(x)=\phi_0-\frac{eVx}{d}. \tag{A2}
\end{equation}
Since $eV>\phi_0$, the electron leaves the barrier at $x_t=\phi_0d/(eV)<d$, and
\begin{equation}
\ln T_A=-\frac{2\sqrt{2m}}{\hbar}\int_0^{x_t}\sqrt{U(x)}\,dx
=-\frac{4\sqrt{2m}\,\phi_0^{3/2}d}{3\hbar eV}. \tag{A3}
\end{equation}
This gives $\ln T_A=-$7.31 for three layers and $-$14.6 for six. The attempt concludes that tunnelling is of Fowler--Nordheim type for every $N$, with the crossover at $V=\phi_0/e$ whatever the thickness.

\section*{The symptom [2 marks]}

Set $V=0$ in (A1). The field vanishes, so the electrostatic energy of an electron is the same throughout the stack. At $V=0$, however, the two Fermi levels coincide, and the local vacuum level in the bulk of each electrode lies one work function above them. The two vacuum levels therefore differ by $W_C-W_E=$ 0.300 eV. A stack without a field cannot supply this difference.

\section*{The faulty line [1 mark]}

The faulty line is (A1). It equates the barrier voltage with the applied voltage, and so omits the flat-band voltage and the surface potentials of the electrodes. The integral in (A3) is correct for the potential put into it.

\section*{Mended derivation [5 marks]}

\paragraph{Voltage balance.} In the emitter bulk the local vacuum level is at $W_E$; in the collector bulk it is at $W_C-eV$. Between them it falls by $e\psi_E$ in the emitter surface region, $eV_b$ in the barrier and $e\psi_C$ in the collector surface region. Hence
\begin{equation}
V=V_{fb}+\psi_E+V_b+\psi_C,\qquad V_{fb}=\frac{W_C-W_E}{e}. \tag{1}
\end{equation}

\paragraph{Surface potentials.} Under linear screening the potential disturbance decays as $e^{-s/\lambda}$ with depth $s$, so the field just inside an electrode is $\psi/\lambda$. Continuity of the displacement gives $\varepsilon_g\psi/\lambda=\varepsilon_bF$, and thus
\begin{equation}
\psi_E=\psi_C=\ell F,\qquad \ell=\frac{\varepsilon_b}{\varepsilon_g}\lambda. \tag{2}
\end{equation}
Here $\ell=$ 0.200 nm. Inserting (2) into (1) yields
\begin{equation}
F=\frac{V-V_{fb}}{d+2\ell}\qquad (V>V_{fb}). \tag{3}
\end{equation}
As a check on Attempt A, its field $V/d$ for three layers, put into (1) and (2), would require an applied voltage of 5.07 V instead of 3.4 V.

\paragraph{Barrier shape.} The vacuum level has already fallen by $e\psi_E$ at $x=0$, so the barrier height there is
\begin{equation}
\phi_E=\phi_0-eF\ell,\qquad U(x)=\phi_E-eFx, \tag{4}
\end{equation}
with $\phi_E>0$ taken as a condition.

\paragraph{Exponent.} If $eFd<\phi_E$, the whole thickness is forbidden. An antiderivative of $\sqrt{\phi_E-eFx}$ is $-\frac{2}{3eF}(\phi_E-eFx)^{3/2}$, so
\begin{equation}
\ln T=-\frac{4\sqrt{2m}}{3\hbar eF}\left[\phi_E^{3/2}-(\phi_E-eFd)^{3/2}\right]. \tag{5}
\end{equation}
If $eFd>\phi_E$, the integral stops at $x_t=\phi_E/(eF)$, where $U=0$, and the second term drops:
\begin{equation}
\ln T=-\frac{4\sqrt{2m}}{3\hbar eF}\,\phi_E^{3/2}. \tag{6}
\end{equation}
The two forms agree at $eFd=\phi_E$.

\paragraph{Low-field limit.} As $F\to0$, $\phi_E\to\phi_0$ and the bracket in (5) tends to $\frac32\phi_0^{1/2}eFd$. Therefore
\begin{equation}
\ln T\to-2\kappa d,\qquad \kappa=\frac{\sqrt{2m\phi_0}}{\hbar}. \tag{7}
\end{equation}
By (3), this rectangular barrier belongs to $V=V_{fb}$, not to $V=0$.

\paragraph{Crossover.} The condition $eFd=\phi_E$ reads $eF(d+\ell)=\phi_0$. With (3), the crossover voltage is
\begin{equation}
V_c=V_{fb}+\frac{\phi_0}{e}\,\frac{d+2\ell}{d+\ell}. \tag{8}
\end{equation}
It falls from 3.80 V for three layers to 3.58 V for six. The applied 3.4 V lies below $V_c$ for all four thicknesses, so tunnelling is direct and (5) applies.

\section*{Size of the error [2 marks]}

The last column is $T_A/T=\exp(\ln T_A-\ln T)$.

\begin{center}
\begin{tabular}{ccccccc}
$N$ & $d$ (nm) & $V_b$ (V) & $\phi_E$ (eV) & $-\ln T_A$ (wrong) & $-\ln T$ (mended) & $T_A/T$\\
\hline
3 & 0.990 & 2.21 & 2.55 & 7.31 & 8.40 & 2.98\\
4 & 1.32 & 2.38 & 2.64 & 9.74 & 11.1 & 4.02\\
5 & 1.65 & 2.50 & 2.70 & 12.2 & 13.9 & 5.37\\
6 & 1.98 & 2.58 & 2.74 & 14.6 & 16.6 & 7.10
\end{tabular}
\end{center}

Attempt A overestimates the transmission of the model stack at every thickness, and the factor grows with $N$. It also assigns the wrong regime in all four cases.

\paragraph{Partial correction.} A candidate who subtracts $V_{fb}$ but still omits the surface potentials uses $V_b=V-V_{fb}=$ 3.10 V and the unshifted height $\phi_0$. Because $e(V-V_{fb})>\phi_0$, this again selects the Fowler--Nordheim form. For three layers it gives $\ln T=-$8.02, and the transmission is still too large by a factor of 1.47. Award 1 of the 2 marks in this section.

\paragraph{Final answer.} Tunnelling is direct for $N=3$ to $6$, with $\ln T=-$8.40, $-$11.1, $-$13.9 and $-$16.6 in order of increasing thickness.